# A Straight Mott–Schottky Plot Does Not Prove Doping: a numerical check

```python
"""Apparent doping of an undoped diode from Mott-Schottky analysis.

Result under test: an undoped film of thickness L with an electron-injecting
cathode gives N_app = -2/(e eps d(C^-2)/dV) = K eps kT/(e^2 L^2) at the steepest
point of C^-2(V), with K nearly independent of L.

Symbols: psi = e*potential/kT; nu = e^2 n/(eps kT) in nm^-2; x in nm;
V = forward bias; V_bi = built-in voltage; n_c = electron density at the cathode;
x0 = sqrt(2 eps kT/(e^2 n_c)); w = eps/C; C_g = eps/L.
Steady drift-diffusion is solved with exponentially fitted fluxes. Capacitance
comes from the same equations linearized in time. Lengths stay physical.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0, pi
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
EPS_R = 3.5
EPS = EPS_R * epsilon_0
VT = k * T / e
MOBILITY = 1e-4              # cm2/Vs
DIFFUSION = MOBILITY * VT * 1e14   # nm2/s
V_BI = 1.0
N_C = 1e19                   # cm^-3
SITES = 1e21                 # cm^-3
GAP = 2.4                    # eV
DISORDER = 0.075             # eV
TO_NU = 1e6 * e / (EPS * VT) * 1e-18   # cm^-3 -> nm^-2


def bern(z):
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2 + z**2 / 12, safe / np.expm1(safe))


def bern_slope(z):
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    return np.where(small, -0.5 + z / 6,
                    bern(safe) * (1 - bern(-safe)) / safe)


def make_mesh(length, cells):
    s = np.linspace(0, 1, cells + 1)
    return length * np.sinh(4 * s) / np.sinh(4)


def equilibrium(x, nu_c, tilt, donors):
    """Poisson-Boltzmann potential with psi(0)=0 and psi(L)=-tilt."""
    h = np.diff(x)
    hb = (h[1:] + h[:-1]) / 2
    psi = -tilt * x / x[-1]
    for _ in range(500):
        nu = nu_c * np.exp(psi[1:-1])
        d = np.diff(psi) / h
        res = d[1:] - d[:-1] - hb * (nu - donors)
        ab = np.zeros((3, len(x) - 2))
        ab[0, 1:] = 1 / h[1:-1]
        ab[1] = -1 / h[1:] - 1 / h[:-1] - hb * nu
        ab[2, :-1] = 1 / h[1:-1]
        new = np.minimum(psi[1:-1] + solve_banded((1, 1), ab, -res), 0.0)
        change = np.max(np.abs(new - psi[1:-1]))
        psi[1:-1] = new
        if change < 1e-9:
            return psi
    raise RuntimeError("equilibrium did not converge")


def linearize(x, psi, nu, donors):
    """Residual and banded Jacobian; unknowns alternate psi_i, nu_i."""
    m = len(x)
    h = np.diff(x)
    hb = (h[1:] + h[:-1]) / 2
    d = np.diff(psi)
    left, right = bern(-d) / h, bern(d) / h
    flux = left * nu[:-1] - right * nu[1:]
    fd = -(bern_slope(-d) * nu[:-1] + bern_slope(d) * nu[1:]) / h
    res = np.zeros(2 * m)
    ab = np.zeros((6, 2 * m))

    def put(row, col, value):
        ab[2 + row - col, col] = value

    i = np.arange(1, m - 1)
    p, q = 2 * i, 2 * i + 1
    res[p] = d[1:] / h[1:] - d[:-1] / h[:-1] - hb * (nu[i] - donors)
    put(p, p - 2, 1 / h[:-1])
    put(p, p, -1 / h[1:] - 1 / h[:-1])
    put(p, p + 2, 1 / h[1:])
    put(p, p + 1, -hb)
    res[q] = flux[1:] - flux[:-1]
    put(q, p - 2, fd[:-1])
    put(q, p, -fd[1:] - fd[:-1])
    put(q, p + 2, fd[1:])
    put(q, q - 2, -left[:-1])
    put(q, q, left[1:] + right[:-1])
    put(q, q + 2, -right[1:])
    ends = np.array([0, 1, 2 * m - 2, 2 * m - 1])
    put(ends, ends, 1.0)
    return res, ab, hb, (fd[-1], left[-1], right[-1], h[-1])


def capacitance(x, psi, nu, donors, frequency):
    """Small-signal C/C_g; frequency zero means the quasi-static limit."""
    _, ab, hb, (fd, left, right, h) = linearize(x, psi, nu, donors)
    m = len(x)
    q = 2 * np.arange(1, m - 1) + 1
    drive = np.zeros(2 * m)
    drive[2 * m - 2] = 1.0

    def edge_flux(y):
        return fd * (y[-2] - y[-4]) + left * y[-3] - right * y[-1]

    if frequency == 0:
        first = solve_banded((3, 2), ab, drive)
        source = np.zeros(2 * m)
        source[q] = -hb * first[q]
        second = solve_banded((3, 2), ab, source)
        return x[-1] * (edge_flux(second) + (first[-2] - first[-4]) / h)
    s = 2 * pi * frequency / DIFFUSION
    ac = ab.astype(complex)
    ac[2, q] += 1j * s * hb
    y = solve_banded((3, 2), ac, drive.astype(complex))
    total = edge_flux(y) + 1j * s * (y[-2] - y[-4]) / h
    return x[-1] * total.imag / s


def sweep(length, bias, n_c=N_C, donors=0.0, v_bi=V_BI, cells=400,
          frequency=0.0):
    """Bias sweep from zero: C/C_g, anode psi slope, mid-film density."""
    x = make_mesh(length, cells)
    nu_c, nd = n_c * TO_NU, donors * TO_NU
    nu_a = nu_c * np.exp(-v_bi / VT)
    psi = equilibrium(x, nu_c, v_bi / VT, nd)
    nu = nu_c * np.exp(psi)
    cap, slope, middle = [], [], []
    for v in bias:
        for _ in range(60):
            res, ab, _, _ = linearize(x, psi, nu, nd)
            res[0], res[1] = psi[0], nu[0] - nu_c
            res[-2] = psi[-1] - (v - v_bi) / VT
            res[-1] = nu[-1] - nu_a
            step = solve_banded((3, 2), ab, -res)
            psi = psi + step[0::2]
            nu = nu + step[1::2]
            if (np.max(np.abs(step[0::2])) < 1e-8
                    and np.max(np.abs(step[1::2])) < 1e-8 * nu_c):
                break
        else:
            raise RuntimeError("drift-diffusion did not converge")
        cap.append(capacitance(x, psi, nu, nd, frequency))
        slope.append((psi[-1] - psi[-2]) / (x[-1] - x[-2]))
        middle.append(np.interp(length / 2, x, nu) / TO_NU)
    return np.array(cap), np.array(slope), np.array(middle)


def inverse_square(cap, length):
    return (cap * EPS / (length * 1e-9)) ** -2     # m4/F2


def apparent_density(bias, cap, length):
    return -2e-6 / (e * EPS * np.gradient(inverse_square(cap, length), bias))


def steepest(bias, cap, length):
    """Voltage and apparent density (cm^-3) at the steepest C^-2 slope."""
    s = -np.gradient(inverse_square(cap, length), bias)
    j = np.argmax(s[1:-1]) + 1
    a, b, c = s[j - 1:j + 2]
    shift = 0.5 * (a - c) / (a - 2 * b + c)
    peak = b - 0.25 * (a - c) * shift
    return bias[j] + shift * (bias[1] - bias[0]), 2e-6 / (e * EPS * peak)


V = np.linspace(0, 1.2, 121)
L_REF = 100.0
lengths = np.array([50.0, 100.0, 200.0, 400.0])
runs = {L: sweep(L, V) for L in lengths}
readings = np.array([steepest(V, runs[L][0], L) for L in lengths])
v_star, n_star = readings[:, 0], readings[:, 1]
unit_density = 1 / (TO_NU * lengths**2)
K = n_star / unit_density
exponent = np.polyfit(np.log(lengths), np.log(n_star), 1)[0]
cap, slope, middle = runs[L_REF]
v_ref, n_ref = readings[1]
x0 = np.sqrt(2 / (N_C * TO_NU))

# Thickness law and logarithmic voltage displacement.
assert abs(exponent + 2) < 0.05
shift_sim = v_star[-1] - v_star[0]
shift_theory = -2 * VT * np.log(lengths[-1] / lengths[0])
assert abs(shift_sim - shift_theory) < 0.005

# Small-signal capacitance against the derivative of static anode charge.
low = (V > 0.045) & (V < 0.405)
static_cap = L_REF * np.gradient(slope, V / VT)
static_error = np.max(np.abs(static_cap[low] / cap[low] - 1))
assert static_error < 2e-3

# Solver check far above V_bi: pure drift gives 3/4 of C_g. The diffusion zone
# at the cathode adds a term in (V-V_bi)^(-2/3), four times smaller at eight
# times the voltage, so two voltages remove it. A strong cathode is used here
# because an ordinary one would limit the current.
excess = np.geomspace(60 / 512, 60, 181)
high_bias = np.concatenate([np.arange(0, 1.11, 0.02), V_BI + excess])
cap_high = sweep(L_REF, high_bias, n_c=3e20, cells=800)[0]
cap_7, cap_60 = cap_high[-61], cap_high[-1]
cap_limit = (4 * cap_60 - cap_7) / 3
assert abs(cap_60 - 0.75) < abs(cap_7 - 0.75)
assert abs(cap_limit - 0.75) < 0.02

# Analytic zero-field injected profile against Poisson-Boltzmann numerics.
x = make_mesh(L_REF, 400)
tilt = np.log(N_C * TO_NU * (L_REF + x0)**2 / 2)
numeric = N_C * TO_NU * np.exp(equilibrium(x, N_C * TO_NU, tilt, 0.0))
profile_error = np.max(np.abs(numeric * (x + x0)**2 / 2 - 1))
assert profile_error < 0.01

# C-V profile against that injected profile, well below flat band.
n_cv = apparent_density(V, cap, L_REF)
width = L_REF / cap
n_injected = 2 / (L_REF - width + x0)**2 / TO_NU
cv_error = np.max(np.abs(n_cv[low] / n_injected[low] - 1))
assert cv_error < 0.03

# Nearly straight segment around the steepest point, an inflection of C^-2(V).
window = np.abs(V - v_ref) <= 0.06
y = inverse_square(cap, L_REF)[window]
line = np.polyfit(V[window], y, 1)
r_squared = 1 - np.sum((y - np.polyval(line, V[window]))**2) / np.sum((y - y.mean())**2)
n_line = -2e-6 / (e * EPS * line[0])
v_intercept = -line[1] / line[0]
assert r_squared > 0.99
mid_density = np.exp(np.interp(v_ref, V, np.log(middle)))
assert n_ref > 2 * mid_density

# Controls: no injection, other contacts, finer mesh, finite frequency.
blocked = np.max(np.abs(sweep(L_REF, V, n_c=1e12)[0] - 1))
assert blocked < 0.01
n_contact = steepest(V, sweep(L_REF, V, n_c=1e18)[0], L_REF)[1]
assert abs(n_contact / n_ref - 1) < 0.15
v_tilt, n_tilt = steepest(V, sweep(L_REF, V, v_bi=0.8)[0], L_REF)
assert abs(n_tilt / n_ref - 1) < 0.02 and abs(v_tilt - v_ref + 0.2) < 0.003
n_fine = steepest(V, sweep(L_REF, V, cells=800)[0], L_REF)[1]
assert abs(n_fine / n_ref - 1) < 0.01
n_khz = steepest(V, sweep(L_REF, V, frequency=1e3)[0], L_REF)[1]
assert abs(n_khz / n_ref - 1) < 0.10

# Donors: hidden in a thin film when few, read correctly when many.
weak = 1e15
n_weak = steepest(V, sweep(L_REF, V, donors=weak)[0], L_REF)[1]
assert n_weak > 5 * weak and abs(n_weak / n_ref - 1) < 0.25
strong = 1e17
V_low = np.linspace(0, 0.5, 51)
doped = {}
for L in (200.0, 400.0):
    c_doped = sweep(L, V_low, donors=strong, cells=800)[0]
    doped[L] = apparent_density(V_low, c_doped, L)[[10, 40]]
    assert np.all(np.abs(doped[L] / strong - 1) < 0.05)

# Sizes of neglected effects.
hole_density = SITES * np.exp(-(GAP - VT * np.log(SITES / N_C) - V_BI) / VT)
field_zero = -slope[0] * VT * 1e9
field_star = -np.interp(v_ref, V, slope) * VT * 1e9
image = np.sqrt(e * abs(field_star) / (4 * pi * EPS))
z = np.linspace(-10, 10, 8001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()


def einstein_ratio(density):
    """D/(mobility*kT/e) for a Gaussian density of states."""
    energy = z * DISORDER / VT
    eta = brentq(lambda a: np.log(np.sum(weight * expit(a - energy)))
                 - np.log(density / SITES), -60, 20)
    f = expit(eta - energy)
    return np.sum(weight * f) / np.sum(weight * f * (1 - f))


ratio_film, ratio_contact = einstein_ratio(n_ref), einstein_ratio(N_C)
assert ratio_film < 1.05

print(f"Temperature {T:.0f} K; kT/e = {VT*1e3:.2f} mV; eps_r = {EPS_R}")
print(f"V_bi = {V_BI:.2f} V; n_c = {N_C:.1e} cm^-3; mobility = {MOBILITY:.0e} cm2/Vs")
print(f"Accumulation length x0 = {x0:.3f} nm")
print("Undoped films, steepest point of C^-2(V):")
for j, L in enumerate(lengths):
    cg = EPS / (L * 1e-9) * 1e5
    print(f" L={L:.0f} nm: C_g={cg:.2f} nF/cm2, V={v_star[j]:.4f} V, "
          f"N_app={n_star[j]:.3e} cm^-3, K={K[j]:.2f}")
print(f"Fitted thickness exponent = {exponent:.4f}")
print(f"Voltage shift 50 to 400 nm: {shift_sim*1e3:.1f} mV; "
      f"scaling law {shift_theory*1e3:.1f} mV")
print(f"Density unit eps kT/(e^2 L^2), 100 nm = {unit_density[1]:.3e} cm^-3")
print("100 nm film, C-V profile against injected profile:")
for j in (10, 20, 30, 40):
    print(f" V={V[j]:.2f} V: C/C_g={cap[j]:.4f}, w={width[j]:.2f} nm, "
          f"N_app={n_cv[j]:.3e}, formula={n_injected[j]:.3e} cm^-3")
print(f"Largest C-V profile error, 0.05-0.40 V = {cv_error*100:.2f} %")
print(f"Largest zero-field density error = {profile_error*100:.4f} %")
print(f"Peak C/C_g = {cap.max():.4f} at V = {V[np.argmax(cap)]:.2f} V")
print(f"C/C_g at steepest point = {np.interp(v_ref, V, cap):.4f}")
print(f"Line fit {V[window][0]:.2f}-{V[window][-1]:.2f} V: R^2 = {r_squared:.5f}")
print(f" line N_app = {n_line:.3e} cm^-3; intercept = {v_intercept:.3f} V")
print(f"Mid-film electron density at steepest point = {mid_density:.3e} cm^-3")
print(f"Static-charge check, largest C difference = {static_error*100:.4f} %")
print(f"Solver check, C/C_g at V-V_bi = {excess[-61]:.1f} V: {cap_7:.4f}; "
      f"{excess[-1]:.1f} V: {cap_60:.4f}")
print(f" extrapolated drift limit = {cap_limit:.4f} (theory 0.75)")
print(f"Blocked cathode (1e12 cm^-3): max |C/C_g-1| = {blocked:.2e}")
print(f"n_c = 1e18 cm^-3: N_app = {n_contact:.3e} cm^-3 ({(n_contact/n_ref-1)*100:+.2f} %)")
print(f"V_bi = 0.8 V: N_app change {(n_tilt/n_ref-1)*100:+.3f} %, "
      f"voltage shift {(v_tilt-v_ref)*1e3:.1f} mV")
print(f"Mesh 400 to 800 cells: N_app change {(n_fine/n_ref-1)*100:+.4f} %")
print(f"Frequency 1 kHz: N_app change {(n_khz/n_ref-1)*100:+.3f} %")
print(f"100 nm, donors {weak:.0e} cm^-3: N_app = {n_weak:.3e} cm^-3 "
      f"({(n_weak/n_ref-1)*100:+.2f} %)")
for L in doped:
    print(f"{L:.0f} nm, donors {strong:.0e} cm^-3: N_app = {doped[L][0]:.3e} (0.10 V), "
          f"{doped[L][1]:.3e} cm^-3 (0.40 V)")
for L in (200.0, 400.0):
    u = apparent_density(V, runs[L][0], L)
    print(f"{L:.0f} nm undoped: N_app = {u[10]:.3e} (0.10 V), {u[40]:.3e} cm^-3 (0.40 V)")
print(f"Gap {GAP} eV, sites {SITES:.0e} cm^-3: anode holes = {hole_density:.1e} cm^-3")
print(f"Anode field: {field_zero*1e-8:.4f} MV/cm at 0 V, "
      f"{field_star*1e-8:.4f} MV/cm at steepest point")
print(f"Image-force lowering at steepest point = {image*1e3:.1f} meV")
print(f"Gaussian disorder {DISORDER*1e3:.0f} meV, Einstein ratio: "
      f"{ratio_film:.4f} at N_app, {ratio_contact:.3f} at n_c")
print("all tests passed")
```

Output:

```
Temperature 300 K; kT/e = 25.85 mV; eps_r = 3.5
V_bi = 1.00 V; n_c = 1.0e+19 cm^-3; mobility = 1e-04 cm2/Vs
Accumulation length x0 = 1.000 nm
Undoped films, steepest point of C^-2(V):
 L=50 nm: C_g=61.98 nF/cm2, V=0.6983 V, N_app=1.035e+17 cm^-3, K=51.73
 L=100 nm: C_g=30.99 nF/cm2, V=0.6630 V, N_app=2.637e+16 cm^-3, K=52.74
 L=200 nm: C_g=15.49 nF/cm2, V=0.6274 V, N_app=6.656e+15 cm^-3, K=53.24
 L=400 nm: C_g=7.75 nF/cm2, V=0.5916 V, N_app=1.673e+15 cm^-3, K=53.52
Fitted thickness exponent = -1.9839
Voltage shift 50 to 400 nm: -106.7 mV; scaling law -107.5 mV
Density unit eps kT/(e^2 L^2), 100 nm = 5.000e+14 cm^-3
100 nm film, C-V profile against injected profile:
 V=0.10 V: C/C_g=1.0551, w=94.78 nm, N_app=2.607e+17, formula=2.586e+17 cm^-3
 V=0.20 V: C/C_g=1.0652, w=93.88 nm, N_app=1.983e+17, formula=1.973e+17 cm^-3
 V=0.30 V: C/C_g=1.0793, w=92.65 nm, N_app=1.440e+17, formula=1.435e+17 cm^-3
 V=0.40 V: C/C_g=1.1004, w=90.88 nm, N_app=9.778e+16, formula=9.762e+16 cm^-3
Largest C-V profile error, 0.05-0.40 V = 0.97 %
Largest zero-field density error = 0.0074 %
Peak C/C_g = 1.3914 at V = 0.75 V
C/C_g at steepest point = 1.2881
Line fit 0.61-0.72 V: R^2 = 0.99856
 line N_app = 2.821e+16 cm^-3; intercept = 1.103 V
Mid-film electron density at steepest point = 1.143e+15 cm^-3
Static-charge check, largest C difference = 0.0021 %
Solver check, C/C_g at V-V_bi = 7.5 V: 0.7883; 60.0 V: 0.7600
 extrapolated drift limit = 0.7505 (theory 0.75)
Blocked cathode (1e12 cm^-3): max |C/C_g-1| = 2.65e-05
n_c = 1e18 cm^-3: N_app = 2.534e+16 cm^-3 (-3.90 %)
V_bi = 0.8 V: N_app change +0.000 %, voltage shift -200.0 mV
Mesh 400 to 800 cells: N_app change -0.0005 %
Frequency 1 kHz: N_app change +0.006 %
100 nm, donors 1e+15 cm^-3: N_app = 2.548e+16 cm^-3 (-3.40 %)
200 nm, donors 1e+17 cm^-3: N_app = 1.000e+17 (0.10 V), 1.000e+17 cm^-3 (0.40 V)
400 nm, donors 1e+17 cm^-3: N_app = 1.000e+17 (0.10 V), 1.000e+17 cm^-3 (0.40 V)
200 nm undoped: N_app = 5.980e+16 (0.10 V), 2.103e+16 cm^-3 (0.40 V)
400 nm undoped: N_app = 1.362e+16 (0.10 V), 4.433e+15 cm^-3 (0.40 V)
Gap 2.4 eV, sites 1e+21 cm^-3: anode holes = 3.0e-01 cm^-3
Anode field: 0.0938 MV/cm at 0 V, 0.0204 MV/cm at steepest point
Image-force lowering at steepest point = 29.0 meV
Gaussian disorder 75 meV, Einstein ratio: 1.0221 at N_app, 1.347 at n_c
all tests passed
```
